\section*{Question}

Straight edge dislocations run parallel to $z$ and cross the $xy$ plane at uncorrelated random points, $N$ per unit area. Their Burgers vectors have length $b$ and lie in the $xy$ plane at angles $\theta_b$ spread uniformly over the full circle. The crystal is elastically isotropic with Poisson ratio $\nu$. Carriers have charge of magnitude $e$ and an isotropic mass $m$, and their band edge shifts by $\Xi$ times the local dilatation, without screening. Write
\begin{equation}
\beta=\frac{1-2\nu}{1-\nu},\qquad A=\Xi b\beta ,\qquad E_\perp=\frac{\hbar^2k^2}{2m},
\end{equation}
where $k$ is the length of the wave vector component $\mathbf k$ in the $xy$ plane.

(a) Show by two different methods that the momentum relaxation rate across the lines, and the mobility across the lines of a nondegenerate carrier gas, are
\begin{equation}
\frac1\tau=\frac{N\Xi^2b^2\beta^2}{8\hbar E_\perp},\qquad
\mu_\perp=\frac{16\,e\hbar k_BT}{mN\Xi^2b^2\beta^2}.
\label{goal}
\end{equation}

(b) State what each method assumes.

(c) Apply the rate to a cold-worked copper wiring line, treated as a free-electron metal, and compare with a stated reading of its dislocation resistivity.

\section*{Common starting point: the potential of one line}

Take the line at the origin with its Burgers vector along $+x$. Isotropic linear elasticity gives the displacements, with $r^2=x^2+y^2$,
\begin{align}
u_x&=\frac{b}{2\pi}\left[\arctan\frac yx+\frac{xy}{2(1-\nu)r^2}\right],\\
u_y&=-\frac{b}{2\pi}\left[\frac{1-2\nu}{4(1-\nu)}\ln r^2+\frac{x^2-y^2}{4(1-\nu)r^2}\right].
\end{align}
There is no displacement gradient along $z$, so the dilatation is
\begin{equation}
\Delta=\partial_xu_x+\partial_yu_y
=\frac{b}{2\pi}\,\frac{y}{r^2}\left[-1+\frac{\nu}{1-\nu}\right]
=-\frac{b\beta}{2\pi}\,\frac{\sin\theta}{r}.
\end{equation}
For a Burgers vector at angle $\theta_b$ the potential energy is therefore
\begin{equation}
V(\mathbf r)=-\frac{A}{2\pi}\,\frac{\sin(\theta-\theta_b)}{r}.
\label{V}
\end{equation}
It does not depend on $z$. Hence $k_z$ and the energy of motion along $z$ are conserved, and each scattering event is a two-dimensional elastic one at fixed $k$.

\section*{First derivation: Fourier transform, golden rule and Boltzmann equation}

\textbf{Step 1. Matrix element.} Define $V(\mathbf q)=\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}V(\mathbf r)$, and let $\phi_q$ be the direction of $\mathbf q$. The factor $1/r$ cancels the $r$ of the area element. The angular integral is
\begin{equation}
\int_0^{2\pi}d\theta\,\sin(\theta-\theta_b)\,e^{-iqr\cos(\theta-\phi_q)}
=-2\pi i\,J_1(qr)\sin(\phi_q-\theta_b).
\end{equation}
The radial integral is defined with a convergence factor that is removed at the end:
\begin{equation}
\int_0^\infty dr\,e^{-\eta r}J_1(qr)=\frac1q\left[1-\frac{\eta}{\sqrt{\eta^2+q^2}}\right]\longrightarrow\frac1q
\qquad(\eta\to0^+).
\end{equation}
Together they give
\begin{equation}
V(\mathbf q)=\frac{iA\sin(\phi_q-\theta_b)}{q},\qquad
|V(\mathbf q)|=\frac{\Xi b\beta\,|\sin(\phi_q-\theta_b)|}{q}.
\label{Vq}
\end{equation}

\textbf{Step 2. Average over the lines.} Random uncorrelated positions remove the interference between different lines, so the rates of the lines add. The uniform spread of $\theta_b$ replaces $\sin^2(\phi_q-\theta_b)$ by $1/2$:
\begin{equation}
\overline{|V(\mathbf q)|^2}=\frac{A^2}{2q^2}.
\end{equation}
For scattering through an angle $\vartheta$ at fixed $k$,
\begin{equation}
q^2=|\mathbf k'-\mathbf k|^2=2k^2(1-\cos\vartheta).
\end{equation}

\textbf{Step 3. Relaxation rate.} The averaged probability is an even function of $\vartheta$ alone. The collision integral therefore multiplies a disturbance proportional to $\cos\phi$, with $\phi$ the direction of $\mathbf k$, by $-1/\tau$, where
\begin{equation}
\frac1\tau=N\,\frac{2\pi}{\hbar}\int\frac{d^2k'}{(2\pi)^2}\,
\overline{|V(\mathbf q)|^2}\,(1-\cos\vartheta)\,\delta(E'_\perp-E_\perp).
\end{equation}
Since $d^2k'=(m/\hbar^2)\,dE'_\perp\,d\vartheta$,
\begin{equation}
\frac1\tau=\frac{Nm}{2\pi\hbar^3}\int_0^{2\pi}d\vartheta\,
\frac{A^2(1-\cos\vartheta)}{4k^2(1-\cos\vartheta)}
=\frac{Nm}{2\pi\hbar^3}\,\frac{\pi A^2}{2k^2}
=\frac{NmA^2}{4\hbar^3k^2}.
\label{rate1}
\end{equation}
The factor $1-\cos\vartheta$ cancels the forward peak of $1/q^2$, so all angles contribute equally to the loss of momentum. Inserting $k^2=2mE_\perp/\hbar^2$ gives
\begin{equation}
\frac1\tau=\frac{NA^2}{8\hbar E_\perp}.
\end{equation}

\textbf{Step 4. Mobility.} Let a force $e\mathcal E$ act along $x$. The linearised Boltzmann equation gives the disturbance
\begin{equation}
f_1=-e\mathcal E\,\tau v_x\,\frac{\partial f_0}{\partial E}
=\frac{e\mathcal E\,\tau v_x}{k_BT}\,f_0,
\end{equation}
where the second form holds for Maxwell--Boltzmann statistics. The drift velocity divided by $\mathcal E$ is then
\begin{equation}
\mu_\perp=\frac{e}{k_BT}\langle v_x^2\tau\rangle
=\frac{e}{mk_BT}\langle E_\perp\tau\rangle ,
\end{equation}
because the average of $v_x^2$ over directions in the plane is $E_\perp/m$. The density of states of the transverse motion is constant, so $E_\perp$ is distributed as $e^{-E_\perp/k_BT}/k_BT$. With $\tau=8\hbar E_\perp/(NA^2)$,
\begin{equation}
\langle E_\perp\tau\rangle=\frac{8\hbar}{NA^2}\int_0^\infty\frac{dE_\perp}{k_BT}\,E_\perp^2e^{-E_\perp/k_BT}
=\frac{16\hbar(k_BT)^2}{NA^2},
\end{equation}
and the second formula of (\ref{goal}) follows.

\section*{Second derivation: partial waves, scattering operator and diffusion}

This route uses neither $V(\mathbf q)$ nor the golden rule. It counts the momentum carried into and out of one line by cylindrical waves.

\textbf{Step 1. Channels.} At fixed $k$ use
\begin{equation}
\chi_l(\mathbf r)=i^lJ_l(kr)e^{il\theta},\qquad
e^{i\mathbf k\cdot\mathbf r}=\sum_l e^{-il\phi}\chi_l(\mathbf r),
\end{equation}
with $l$ running over all integers. Channel $l$ corresponds to the function $e^{il\phi}$ of the direction of motion. The operator $X$, multiplication by $\cos\phi$, hence acts as
\begin{equation}
X|l\rangle=\tfrac12\bigl(|l+1\rangle+|l-1\rangle\bigr).
\end{equation}

\textbf{Step 2. Momentum balance.} In a disc of large radius $R$ a channel has $R\,dk/\pi$ states in $dk$, and each returns to the centre at the rate $v/(2R)$, with $v=\hbar k/m$. The arrival rate per channel is thus $v\,dk/(2\pi)=dE_\perp/(2\pi\hbar)$. Let the gas have the occupation $f_0+f_1\cos\phi$, which in channel space is the operator $f_0+f_1X$. A line turns it into $f_0+f_1SXS^\dagger$, where $S$ is the unitary scattering operator. The $x$ momentum lost at one line per unit time is
\begin{equation}
\frac{dE_\perp}{2\pi\hbar}\,\hbar k f_1\,\mathrm{Tr}\bigl[X(X-SXS^\dagger)\bigr].
\end{equation}
The gas holds, per unit area and per spin, the $x$ momentum
\begin{equation}
\frac{m\,dE_\perp}{2\pi\hbar^2}\,\frac{\hbar kf_1}{2}.
\end{equation}
After averaging over $\theta_b$ the scattering is isotropic, so $\cos\phi$ decays without mixing with other harmonics. The ratio of loss to content is its relaxation rate:
\begin{equation}
\frac1\tau=\frac{2\hbar N}{m}\,\overline{\mathrm{Tr}\bigl[X(X-SXS^\dagger)\bigr]}.
\label{balance}
\end{equation}

\textbf{Step 3. Weak scattering.} Write $S=e^{-iK}$ with $K$ Hermitian and taken to first order in $V$. The functions $\chi_l$ obey
\begin{equation}
\int d^2r\,\chi_l^*(k)\chi_l(k')=\frac{2\pi}{k}\,\delta(k-k')=\frac{2\pi\hbar^2}{m}\,\delta(E_\perp-E_\perp').
\end{equation}
The first Born term $S=1-2\pi iV$ in energy-normalised states therefore gives $K_{l'l}=(m/\hbar^2)\int d^2r\,\chi_{l'}^*V\chi_l$.

\textbf{Step 4. Radial integrals.} Equation (\ref{V}) reads $V=(A/2\pi)\cos(\theta-\alpha)/r$ with $\alpha=\theta_b-\pi/2$, and it couples $l$ to $l\pm1$ alone. Define $I_l=\int_0^\infty J_lJ_{l+1}\,dt$. Since $J_1=-J_0'$,
\begin{equation}
I_0=-\tfrac12\bigl[J_0^2\bigr]_0^\infty=\tfrac12 .
\end{equation}
Since $2J_l'=J_{l-1}-J_{l+1}$, one has $I_{l-1}-I_l=[J_l^2]_0^\infty=0$ for $l\ge1$. So $I_l=1/2$ for every $l\ge0$. The relation $J_{-l}=(-1)^lJ_l$ turns this into $-1/2$ for $l\le-1$. With $s_l=1$ for $l\ge0$ and $s_l=-1$ for $l\le-1$,
\begin{equation}
K_{l+1,l}=\kappa\zeta s_l,\qquad
\kappa=\frac{mA}{4\hbar^2k},\qquad \zeta=-ie^{-i\alpha}.
\label{K}
\end{equation}

\textbf{Step 5. The trace.} Let $C=[K,X]$. To second order in $K$,
\begin{equation}
X-SXS^\dagger=iC+\tfrac12[K,C].
\end{equation}
The first term contributes nothing: $XC$ contains three steps of $\pm1$ in $l$ and has no diagonal elements. If $s_l$ were constant, $C$ would vanish. It is non-zero where $s_l$ changes sign, and direct multiplication leaves
\begin{equation}
C_{1,-1}=\kappa\zeta,\qquad C_{-1,1}=-\kappa\zeta^*,\qquad C_{0,0}=\kappa(\zeta^*-\zeta)=2i\kappa\cos\alpha .
\end{equation}
Because $C$ has finitely many elements, the trace may be permuted cyclically, and because $C^\dagger=-C$,
\begin{equation}
\mathrm{Tr}\bigl[X(X-SXS^\dagger)\bigr]=\tfrac12\mathrm{Tr}\,C^\dagger C
=\kappa^2(1+2\cos^2\alpha).
\label{trace}
\end{equation}
The average over $\alpha$ is $2\kappa^2$. Equation (\ref{balance}) becomes
\begin{equation}
\frac1\tau=\frac{4\hbar N\kappa^2}{m}=\frac{NmA^2}{4\hbar^3k^2}=\frac{NA^2}{8\hbar E_\perp}.
\end{equation}

\textbf{Step 6. Mobility from diffusion.} Without a field, the velocity component $v_x$ of a carrier with transverse energy $E_\perp$ loses its correlation as $e^{-t/\tau}$. The diffusion coefficient across the lines is
\begin{equation}
D_\perp=\int_0^\infty dt\,\langle v_x(0)v_x(t)\rangle=\langle v_x^2\tau\rangle .
\end{equation}
In a thermal gas $v_x$ and $v_y$ are independent Gaussian variables of variance $k_BT/m$. Hence $\langle v_x^4\rangle=3(k_BT/m)^2$ and $\langle v_x^2v_y^2\rangle=(k_BT/m)^2$. With $\tau=4\hbar m(v_x^2+v_y^2)/(NA^2)$,
\begin{equation}
D_\perp=\frac{4\hbar m}{NA^2}\,(3+1)\left(\frac{k_BT}{m}\right)^2=\frac{16\hbar(k_BT)^2}{mNA^2}.
\end{equation}
The Einstein relation of a nondegenerate gas, $\mu_\perp=eD_\perp/(k_BT)$, gives
\begin{equation}
\mu_\perp=\frac{16\,e\hbar k_BT}{mN\Xi^2b^2\beta^2}.
\end{equation}

\section*{What each route assumes}

\textbf{Both routes} assume:
\begin{itemize}
\item the isotropic elastic field at all $r$, with no separate core potential and no outer cut-off;
\item a scalar, unscreened deformation potential and a parabolic isotropic band;
\item straight parallel lines at uncorrelated positions, which scatter independently;
\item scattering to second order in $V$, and no other scattering mechanism;
\item Maxwell--Boltzmann statistics, for the mobility but not for $\tau$.
\end{itemize}

\textbf{The first route} further assumes the golden rule between plane waves and a Boltzmann equation for their occupation. It uses random Burgers directions to make the transition probability a function of the scattering angle alone.

\textbf{The second route} further assumes a gas that reaches each line with the undisturbed occupation $f_0+f_1\cos\phi$, and a phase operator $K$ of first order in $V$. Its small parameter is $\kappa$. Its mobility rests on the Einstein relation in place of a solution with a field. It uses random Burgers directions in the average of (\ref{trace}). If all Burgers vectors were aligned, the initial loss rate of $x$ momentum would be $(1+2\sin^2\theta_b)/2$ times the averaged rate, which is half of it for $\mathbf b$ along $x$ and three halves for $\mathbf b$ along $y$.

\section*{Application to a cold-worked copper line}

\textbf{Elastic factor.} The compiled room-temperature constants of copper (Blaschke) are $C_{11}=$ 168.3 GPa, $C_{12}=$ 121.2 GPa and $C_{44}=$ 75.7 GPa. The isotropic model takes the Voigt averages
\begin{equation}
B=\frac{C_{11}+2C_{12}}{3},\qquad G=\frac{C_{11}-C_{12}+3C_{44}}{5},\qquad
\nu=\frac{3B-2G}{6B+2G}.
\end{equation}
Substitution in the definition of $\beta$ gives
\begin{equation}
\beta=\frac{6G}{3B+4G}.
\end{equation}
The values are $\nu=$ 0.323 and $\beta=$ 0.522.

\textbf{Degenerate average.} In a metal the carriers that conduct lie on the Fermi sphere, and the nondegenerate mobility does not apply. At polar angle $\psi$ from the lines, $E_\perp=E_F\sin^2\psi$, so
\begin{equation}
\tau=\tau_F\sin^2\psi,\qquad \tau_F=\frac{8\hbar E_F}{NA^2}.
\end{equation}
The conductivity across the lines weights $\tau$ with $v_x^2$, which is proportional to $\sin^2\psi$ after the azimuthal average:
\begin{equation}
\langle\tau\rangle=\tau_F\,\frac{\int_0^\pi\sin^5\psi\,d\psi}{\int_0^\pi\sin^3\psi\,d\psi}=\frac45\,\tau_F .
\end{equation}
For carrier density $n$ the dislocation resistivity across the lines is
\begin{equation}
\rho_\perp=\frac{m}{ne^2\langle\tau\rangle}=\frac{5mN\Xi^2b^2\beta^2}{32\,ne^2\hbar E_F},
\qquad E_F=\frac{\hbar^2(3\pi^2n)^{2/3}}{2m}.
\label{rho}
\end{equation}

\textbf{Numbers.} The exercise sets $N=$ 0.01 nm$^{-2}$ and a dislocation resistivity reading of 2 $\Omega\,$nm; this reading is a datum of the exercise, not a compiled value for copper. The model further takes these assumed parameters: $b=$ 0.25 nm, $\Xi=$ 5 eV, $n=$ 80 nm$^{-3}$ and the free-electron mass. They give $E_F=$ 6.77 eV and
\begin{equation}
\rho_\perp=\text{0.0663}\ \Omega\,\text{nm}.
\end{equation}
The model resistivity is 0.033 of the reading.

\textbf{Can a larger $\Xi$ close the gap?} Since $\rho_\perp\propto\Xi^2$, the reading would require $\Xi=$ 27.5 eV. The small parameter decides whether this value is admissible. By (\ref{K}), $\kappa\propto1/k$, so its smallest value on the Fermi sphere occurs at $k=k_F$. That value is 0.16 for the assumed $\Xi$ and 0.88 for the fitted one. The fitted $\Xi$ thus makes $\kappa$ exceed one half on the whole sphere, and the expansion to second order loses its premise. Static screening does not help: dividing $V(\mathbf q)$ by a dielectric function larger than one lowers the integrand of the rate at every angle, and with it $\rho_\perp$.

\textbf{Conclusion.} With the assumed parameters, unscreened dilatational scattering to second order yields less than a tenth of the stated reading. Fitting $\Xi$ to the whole reading contradicts the weak-scattering premise of the formula used for the fit.